# Hydrogen n = 2 Stark Levels with Fine Structure and Lamb Shift: a program that tests the result

```python
"""Hydrogen n=2 in a static field F: fine structure, Lamb shift and Stark effect.
Claim: for |m_j|=1/2 the energies x, measured from 2p1/2, obey
    x (x-L) (x-D) = 9 F^2 (x-D/3),
L = Lamb shift (2s1/2 above 2p1/2), D = fine-structure splitting alpha^2/32.
At strong field x -> D/3 and +-3F + L/2 + D/3; the strong-field line of the
upper level meets its zero-field energy D at F_d = (4D-3L)/18.
Scaled quantities: energies in D, fields in D/(e a0), so that D = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln

alpha = const.fine_structure
field_unit = const.physical_constants["atomic unit of electric field"][0]
hartree_hz = const.physical_constants["hartree-hertz relationship"][0]

# Radial integrals with the n=2 wavefunctions; exp(-r) is the quadrature weight
r, w = np.polynomial.laguerre.laggauss(30)
R2s = (1 - r / 2) / np.sqrt(2)
R2p = r / (2 * np.sqrt(6))
dipole = np.sum(w * r**3 * R2s * R2p) / np.sqrt(3)
inv_r3 = np.sum(w * R2p**2 / r)
xi = alpha**2 / 2 * inv_r3
D_hartree = 1.5 * xi
assert abs(dipole + 3) < 1e-10
assert abs(inv_r3 - 1 / 24) < 1e-12


def dirac_energy(n, k):
    """Dirac energy without rest energy, k = j + 1/2."""
    d = n - k + np.sqrt(k**2 - alpha**2)
    return (1 / np.sqrt(1 + (alpha / d)**2) - 1) / alpha**2


D_dirac = dirac_energy(2, 2) - dirac_energy(2, 1)
assert abs(D_dirac / (alpha**2 / 32) - 1) < 1e-3   # higher orders in alpha^2
assert abs(D_hartree / (alpha**2 / 32) - 1) < 1e-10

# Operators in the full space {2s, 2p(+1), 2p(0), 2p(-1)} x {up, down}
Lz = np.diag([0., 1., 0., -1.])
Lp = np.zeros((4, 4))
Lp[1, 2] = Lp[2, 3] = np.sqrt(2)
Sz = np.diag([0.5, -0.5])
Sp = np.array([[0., 1.], [0., 0.]])
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
Ps = np.kron(np.diag([1., 0., 0., 0.]), np.eye(2))
Pp = np.eye(8) - Ps
Z = np.zeros((4, 4))
Z[0, 2] = Z[2, 0] = dipole
Z = np.kron(Z, np.eye(2))
half = [0, 4, 3]                       # s up, p0 up, p1 down


def hamiltonian(F, L):
    return (2 / 3) * (LS + Pp) + L * Ps + F * Z


def solve(F, L):
    """Energies (ascending) and eigenvectors for m_j = +1/2."""
    return np.linalg.eigh(hamiltonian(F, L)[np.ix_(half, half)])


def levels(F, L):
    return solve(F, L)[0]


def root_formula(F, L):
    s = L + 1
    rho = np.sqrt((L * L - L + 1) / 9 + 3 * F * F)
    c = (2 * s**3 / 27 - s * L / 3 + 3 * F * F * L) / (2 * rho**3)
    phi = np.arccos(np.clip(c, -1, 1)) / 3
    shift = 2 * np.pi / 3 * np.array([1, -1, 0])
    return s / 3 + 2 * rho * np.cos(phi + shift)


def slope_formula(F, L, x):
    dP = 3 * x**2 - 2 * (L + 1) * x + L
    return 18 * F * (x - 1 / 3) / (dP - 9 * F * F)


def weight_formula(F, x):
    top = 2 * F * F
    return top / (x**2 * (x - 1)**2 + 9 * F * F * (x - 1 / 3)**2 + top)


def slopes_numeric(F, L):
    h = 1e-5 * max(F, 0.01)
    return (levels(F + h, L) - levels(F - h, L)) / (2 * h)


# The three-by-three matrix quoted for the basis s up, p0 up, p1 down
q = np.sqrt(2) / 3
expected = np.array([[0.1, -0.6, 0], [-0.6, 2 / 3, q], [0, q, 1 / 3]])
assert np.allclose(hamiltonian(0.2, 0.1)[np.ix_(half, half)], expected)

# Full diagonalization against cubic, roots, slopes and weights
for L in (0.03, 0.1, 0.5):
    for F in (0.01, 0.07, 0.3, 1.0, 4.0):
        x, v = solve(F, L)
        full = np.linalg.eigvalsh(hamiltonian(F, L))
        assert np.allclose(full, np.sort(np.r_[x, x, 1, 1]), atol=1e-11)
        cubic = x * (x - L) * (x - 1) - 9 * F * F * (x - 1 / 3)
        assert np.max(abs(cubic)) < 1e-10 * (1 + F**3)
        assert np.allclose(root_formula(F, L), x, atol=1e-8)
        assert np.allclose(slope_formula(F, L, x), slopes_numeric(F, L),
                           atol=1e-6)
        assert np.allclose(weight_formula(F, x), v[2]**2, atol=1e-9)

# Interlacing, no crossings, monotone middle level and its direction
grid = np.geomspace(1e-3, 30, 400)
for L in (0.03, 0.1, 0.5):
    track = np.array([levels(F, L) for F in grid])
    assert np.all(track[:, 0] < 0) and np.all(track[:, 2] > 1)
    assert np.all((track[:, 1] > 0) & (track[:, 1] < 1))
    assert np.all(np.diff(track[:, 1]) * np.sign(1 / 3 - L) > 0)
    assert abs(track[-1, 1] - 1 / 3) < 1e-4
    assert np.allclose(slopes_numeric(30, L), [-3, 0, 3], atol=1e-3)

# Weak field, and the linear window L << F << D
for L in (0.1, 0.5):
    F = 1e-3
    second = np.array([-3 / L, 3 / L - 6 / (1 - L), 6 / (1 - L)])
    measured = (levels(F, L) - np.array([0, L, 1])) / F**2
    assert np.allclose(measured, second, rtol=5e-3)
window = levels(1e-3, 1e-6)[:2] / 1e-3
assert np.allclose(window, [-np.sqrt(3), np.sqrt(3)], rtol=1e-2)

# Strong-field expansion, including the first vanishing terms
for L in (0.1, 0.5):
    F = 50.0
    x, v = solve(F, L)
    const_outer = L / 2 + 1 / 3
    d = (L - 2 / 3)**2 / 24 + 1 / 27
    assert abs((x[2] - 3 * F - const_outer) * F / d - 1) < 1e-2
    assert abs((x[0] + 3 * F - const_outer) * F / -d - 1) < 1e-2
    middle = -2 * (1 - 3 * L) / 243
    assert abs((x[1] - 1 / 3) * F**2 / middle - 1) < 1e-2
    assert abs((1 - v[2, 1]**2) * F**2 / (2 / 81) - 1) < 1e-2


# Decoupling field: tangent to the computed upper level at very strong field
def knee_numeric(L):
    F1, F2 = 1000.0, 1001.0
    E1, E2 = levels(F1, L)[2], levels(F2, L)[2]
    slope = (E2 - E1) / (F2 - F1)
    return F1 + (levels(0, L)[2] - E1) / slope


for L in (0.03, 0.1, 0.5):
    assert abs(knee_numeric(L) - (4 - 3 * L) / 18) < 2e-4


# Nonrelativistic atom with all shells: Sturmian basis, exponent 1/2
def all_shell_energies(F, m, count, n_rad=8, l_max=4):
    ls = list(range(m, l_max + 1))
    k = np.arange(n_rad)
    funcs = []
    for l in ls:
        norm = np.exp(0.5 * (gammaln(k + 2 * l + 2) - gammaln(k + 1)))
        funcs.append(np.array([r**(l + 1) * eval_genlaguerre(
            j, 2 * l + 1, r) / norm[j] for j in k]))
    size = n_rad * len(ls)
    H, S = np.zeros((size, size)), np.zeros((size, size))
    for i, l in enumerate(ls):
        a = slice(i * n_rad, (i + 1) * n_rad)
        S[a, a] = (funcs[i] * w) @ funcs[i].T
        H[a, a] = np.diag((k + l + 1) / 2 - 1) - S[a, a] / 8
        if i + 1 < len(ls):
            b = slice((i + 1) * n_rad, (i + 2) * n_rad)
            ang = np.sqrt(((l + 1)**2 - m * m) / ((2*l + 1) * (2*l + 3)))
            H[a, b] = F * ang * (funcs[i] * w * r) @ funcs[i + 1].T
            H[b, a] = H[a, b].T
    E = eigh(H, S, eigvals_only=True)
    return np.sort(E[np.argsort(abs(E + 1 / 8))[:count]]) + 1 / 8


F_test = 1e-4
outer = all_shell_energies(F_test, 0, 2)
inner = all_shell_energies(F_test, 1, 1)[0]
linear = (outer[1] - outer[0]) / (2 * F_test)
quad_outer = (outer[1] + outer[0]) / (2 * F_test**2)
quad_inner = inner / F_test**2
assert abs(linear - 3) < 1e-3
assert abs(quad_outer + 84) < 0.1 and abs(quad_inner + 78) < 0.1

# Worked example: L = D/10
L = 0.1
F_d = (4 - 3 * L) / 18
F_99 = brentq(lambda F: solve(F, L)[1][2, 1]**2 - 0.99, 0.5, 5)
F_99_estimate = np.sqrt(2 / 0.81)
assert abs(F_99 / F_99_estimate - 1) < 0.05

print(f"fine-structure constant alpha = {alpha:.8f}")
print(f"<2s|z|2p0> = {dipole:.6f} a0")
print(f"<r^-3> for 2p = {inv_r3:.6f} a0^-3")
print(f"spin-orbit constant xi = {xi:.5e} hartree")
print(f"splitting D = {D_hartree:.5e} hartree")
print(f"splitting D = {D_hartree * hartree_hz / 1e9:.3f} GHz")
print(f"Dirac splitting / D = {D_dirac / D_hartree:.6f}")
print(f"chosen Lamb shift L = {L:.2f} D")
print(f"chosen Lamb shift L = {L * D_hartree:.5e} hartree")
print(f"chosen Lamb shift L = {L * D_hartree * hartree_hz / 1e9:.3f} GHz")
print("Levels x in D; field F in D/(e a0)")
print("      F     lower    middle     upper")
fields = [0.0, 0.01, 0.05, F_d, 0.5, 1.0, 3.0]
for F in fields:
    print(f"{F:7.4f}" + "".join(f"{e:10.4f}" for e in levels(F, L)))
print("Slopes dx/dF in e a0; p1-down weight of middle level")
print("      F     lower    middle     upper    weight")
for F in fields[1:]:
    x, v = solve(F, L)
    sl = slope_formula(F, L, x)
    print(f"{F:7.4f}" + "".join(f"{e:10.4f}" for e in sl)
          + f"{v[2, 1]**2:10.4f}")
print(f"strong-field middle level = {1 / 3:.4f} D")
print(f"strong-field outer constant = {L / 2 + 1 / 3:.4f} D")
asym = np.array([-9 + L / 2 + 1 / 3, 1 / 3, 9 + L / 2 + 1 / 3])
print("leading strong-field levels at F=3: "
      + " ".join(f"{e:.4f}" for e in asym) + " D")
for name, F in (("decoupling field F_d", F_d), ("99% field", F_99)):
    print(f"{name} = {F:.4f} D/(e a0)")
    print(f"{name} = {F * D_hartree:.4e} atomic units")
    print(f"{name} = {F * D_hartree * field_unit:.4e} V/m")
print(f"99% field, leading estimate = {F_99_estimate:.4f} D/(e a0)")
print(f"all-shell linear coefficient = {linear:.4f} a.u.")
print(f"all-shell quadratic coefficient, outer = {quad_outer:.2f} a.u.")
print(f"all-shell quadratic coefficient, middle = {quad_inner:.2f} a.u.")
for F in (F_d, 3.0):
    print(f"neglected outer shift, strong-field estimate, at F={F:.4f}: "
          f"{quad_outer * F**2 * D_hartree:.2e} D")
print("all good")
```

Running it gives:

```
fine-structure constant alpha = 0.00729735
<2s|z|2p0> = -3.000000 a0
<r^-3> for 2p = 0.041667 a0^-3
spin-orbit constant xi = 1.10940e-06 hartree
splitting D = 1.66410e-06 hartree
splitting D = 10.949 GHz
Dirac splitting / D = 1.000034
chosen Lamb shift L = 0.10 D
chosen Lamb shift L = 1.66410e-07 hartree
chosen Lamb shift L = 1.095 GHz
Levels x in D; field F in D/(e a0)
      F     lower    middle     upper
 0.0000    0.0000    0.1000    1.0000
 0.0100   -0.0029    0.1023    1.0007
 0.0500   -0.0538    0.1373    1.0165
 0.2056   -0.3990    0.2555    1.2434
 0.5000   -1.2037    0.3130    1.9907
 1.0000   -2.6638    0.3278    3.4361
 3.0000   -8.6331    0.3327    9.4004
Slopes dx/dF in e a0; p1-down weight of middle level
      F     lower    middle     upper    weight
 0.0100   -0.5733    0.4401    0.1332    0.0231
 0.0500   -1.7041    1.0508    0.6534    0.2514
 0.2056   -2.5207    0.4452    2.0754    0.6871
 0.5000   -2.8552    0.0720    2.7832    0.9138
 1.0000   -2.9564    0.0108    2.9456    0.9762
 3.0000   -2.9946    0.0004    2.9942    0.9973
strong-field middle level = 0.3333 D
strong-field outer constant = 0.3833 D
leading strong-field levels at F=3: -8.6167 0.3333 9.3833 D
decoupling field F_d = 0.2056 D/(e a0)
decoupling field F_d = 3.4207e-07 atomic units
decoupling field F_d = 1.7590e+05 V/m
99% field = 1.5599 D/(e a0)
99% field = 2.5958e-06 atomic units
99% field = 1.3348e+06 V/m
99% field, leading estimate = 1.5713 D/(e a0)
all-shell linear coefficient = 3.0000 a.u.
all-shell quadratic coefficient, outer = -84.00 a.u.
all-shell quadratic coefficient, middle = -78.00 a.u.
neglected outer shift, strong-field estimate, at F=0.2056: -5.91e-06 D
neglected outer shift, strong-field estimate, at F=3.0000: -1.26e-03 D
all good
```
